# Why a strong-coupling Fröhlich bipolaron needs electron correlation: a program that tests the result

```python
"""Strong-coupling Frohlich bipolaron: why a shared orbital cannot bind.

Result under test: with eta = eps_inf/eps_static, two electrons in one orbital
have E_shared = E_separate*((1-2 eta)/(1-eta))**2 for eta < 1/2, never below
two separate polarons; binding needs a correlated pair whose repulsion is
reduced by a fraction h > eta relative to its uncorrelated value.
Model units: hbar = band mass = e^2/(4 pi eps_vac eps_inf) = 1.
T: kinetic energy; J: <1/r12>; D: Coulomb integral of the per-electron density.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.interpolate import CubicSpline
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import minimize, minimize_scalar
from scipy.special import erf

# ---------- radial self-consistent field, fixed grid for every eta ----------
STEP = 0.04
R = STEP * np.arange(1, 1801)


def hartree_potential(shell):
    """Potential of a spherical charge; shell = charge in each grid shell."""
    inner = np.cumsum(shell) - shell / 2
    ratio = shell / R
    outer = np.cumsum(ratio[::-1])[::-1] - ratio / 2
    return inner / R + outer


def mean_field(electrons, eta):
    """Optimize one orbital holding 1 or 2 electrons, from the full functional."""
    shell = (R * np.exp(-R / 4))**2
    shell /= shell.sum()
    old = 0.0
    for _ in range(300):
        pot = hartree_potential(shell)
        v = (electrons - 1) * pot - (1 - eta) * electrons * pot
        val, vec = eigh_tridiagonal(1 / STEP**2 + v,
                                    -0.5 / STEP**2 * np.ones(len(R) - 1),
                                    select='i', select_range=(0, 0))
        new = vec[:, 0]**2
        new /= new.sum()
        kinetic = val[0] - np.sum(v * new)
        coul = np.sum(hartree_potential(new) * new)
        energy = (electrons * kinetic + electrons * (electrons - 1) / 2 * coul
                  - (1 - eta) / 2 * electrons**2 * coul)
        if abs(energy - old) < 1e-11:
            break
        old = energy
        shell = 0.5 * shell + 0.5 * new
    else:
        raise RuntimeError("self-consistent field did not converge")
    assert abs(energy + electrons * kinetic) < 2e-4 * abs(energy)  # virial
    return energy, coul, np.sqrt(np.sum(R**2 * new))


# ---------- lattice energy: displaced oscillators against real space ----------
levels = np.arange(40)
omega, force = 1.0, 0.7
ladder = np.diag(np.sqrt(levels[1:]), 1)
mode_matrix = omega * np.diag(levels) + force * (ladder + ladder.T)
shift = np.linalg.eigvalsh(mode_matrix)[0] * omega / force**2
assert abs(shift + 1) < 1e-9
var, eta_test = 6.0, 0.2
mode_sum = quad(lambda k: k**2 / (2 * np.pi**2) * 2 * np.pi * (1 - eta_test)
                / k**2 * (2 * np.exp(-var * k**2 / 2))**2, 1e-12, 10)[0]
gauss_shell = R**2 * np.exp(-R**2 / (2 * var))
gauss_shell /= gauss_shell.sum()
real_space = 2 * (1 - eta_test) * np.sum(
    hartree_potential(gauss_shell) * gauss_shell)
assert abs(mode_sum * shift + real_space) < 1e-4 * real_space

# ---------- shared orbital against two separate polarons ----------
table = []
for eta in (0.0, 0.05, 0.1, 0.2, 0.3):
    one, _, _ = mean_field(1, eta)
    shared, d_shared, _ = mean_field(2, eta)
    predicted = ((1 - 2 * eta) / (1 - eta))**2
    assert abs(shared / (2 * one) - predicted) < 3e-4
    if eta > 0:
        assert shared > 2 * one + 0.99 * eta * d_shared
    else:
        assert abs(shared - 2 * one) < 1e-8
    table.append((eta, 2 * one, shared, shared / (2 * one)))
C = -table[0][1] / 2

# Beyond eta = 1/2 the shared pair only gains by spreading out.
widths = np.geomspace(1, 1e6, 50)
j_w = 1 / np.sqrt(np.pi * widths)
spread = 0.75 / widths + j_w - 2 * (1 - 0.6) * j_w
assert np.all(spread > 0) and np.all(np.diff(spread) < 0)

# Different uncorrelated orbitals for opposite spins, displaced by dist.
v1, v2, dist = np.meshgrid(np.linspace(4, 60, 57), np.linspace(4, 60, 57),
                           np.linspace(0.01, 40, 60), indexing='ij')
j12 = erf(dist / np.sqrt(2 * (v1 + v2))) / dist
j11, j22 = 1 / np.sqrt(np.pi * v1), 1 / np.sqrt(np.pi * v2)
e_two = (0.375 / v1 + 0.375 / v2 + j12
         - 0.95 / 2 * (j11 + j22 + 2 * j12))
best = np.unravel_index(np.argmin(e_two), e_two.shape)
assert e_two.min() > table[1][1] and best[2] == 59


# ---------- correlated Gaussian pair states ----------
def primitives(params):
    """Exponent matrices (positive definite) with both electron labellings."""
    p, q, s, c = np.reshape(params, (-1, 4)).T
    a, b, d = np.exp(2 * p), q * np.exp(p), q**2 + np.exp(2 * s)
    c = c * (a * d - b**2)**0.75
    return (np.concatenate([a, d]), np.concatenate([b, b]),
            np.concatenate([d, a]), np.concatenate([c, c]))


def pair_parts(params):
    a, b, d, c = primitives(params)
    s11, s12, s22 = a[:, None] + a, b[:, None] + b, d[:, None] + d
    det = s11 * s22 - s12**2
    w = c[:, None] * c * det**-1.5
    w = w / w.sum()
    A, B, G = a[:, None], b[:, None], d[:, None]
    trace = (A * (s22 * a - s12 * b) + B * (s11 * b - s12 * a)
             + B * (s22 * b - s12 * d) + G * (s11 * d - s12 * b)) / det
    pair_var = (s11 + s22 + 2 * s12) / det
    v, wf = (s22 / det).ravel(), w.ravel()
    root = np.sqrt(2 / np.pi)
    T = 1.5 * np.sum(w * trace)
    J = root * np.sum(w / np.sqrt(pair_var))
    D = root * (wf @ (1 / np.sqrt(v[:, None] + v)) @ wf)
    return T, J, D, wf, v, np.sqrt(3 * np.sum(w * pair_var))


def pair_energy(params, eta):
    T, J, D = pair_parts(params)[:3]
    return T + J - 2 * (1 - eta) * D


def optimize_pair(start, eta):
    res = minimize(pair_energy, start, args=(eta,), method='BFGS',
                   options={'gtol': 1e-6, 'maxiter': 400})
    T = pair_parts(res.x)[0]
    # Finite-difference gradients leave a small first-order virial error.
    assert abs(res.fun + T) < 1e-3 * abs(res.fun)
    return res.x, res.fun


def simple_pair(t, eta):
    """Closed-form energy of one correlated Gaussian after optimizing its size."""
    A = 0.375 * (1 + 1 / t)
    B = (1 / np.sqrt(t) - 2 * np.sqrt(2) * (1 - eta) / np.sqrt(1 + t)) \
        / np.sqrt(np.pi)
    return -B**2 / (4 * A), (2 * A / B)**2


t_best = minimize_scalar(lambda t: simple_pair(t, 0.0)[0],
                         bounds=(0.5, 5), method='bounded').x
e_simple, U = simple_pair(t_best, 0.0)
W = t_best * U
diag, off = (1 / U + 1 / W) / 4, (1 / U - 1 / W) / 4
simple_params = np.array([0.5 * np.log(diag), off / np.sqrt(diag),
                          0.5 * np.log(diag - off**2 / diag), 1.0])
assert abs(pair_energy(simple_params, 0.0) - e_simple) < 1e-9
nearby = minimize(lambda z: pair_energy(np.array([z[0], z[1], 0.5 * np.log(
    np.exp(2 * z[0]) - z[1]**2), 1.0]), 0.0), simple_params[:2] + 0.01,
    method='Nelder-Mead', options={'xatol': 1e-7, 'fatol': 1e-12})
assert abs(nearby.fun - e_simple) < 1e-7
assert t_best > 1 and e_simple < -2 * C

start = np.concatenate([simple_params, [-0.8, -0.22, -0.95, -0.1],
                        [-0.9, 0.05, -1.6, 0.1]])
params0, e_pair0 = optimize_pair(start, 0.0)
assert e_pair0 < e_simple

ETA = 0.05
params, e_pair = optimize_pair(params0, ETA)
T, J, D, weights, variances, pair_distance = pair_parts(params)

# Independent quadrature of the same wave function over electron 1 and r12.
nodes, gw = np.polynomial.legendre.leggauss(70)
r1, w1 = 15 * (nodes + 1), 15 * gw
s12n, ws = 20 * (nodes + 1), 20 * gw
xn, wx = np.polynomial.legendre.leggauss(40)
rr, ss, xx = np.meshgrid(r1, s12n, xn, indexing='ij')


def psi(x1, z1, x2, z2):
    total = 0.0
    for a, b, d, c in zip(*primitives(params)):
        total = total + c * np.exp(-0.5 * (a * (x1**2 + z1**2)
                + d * (x2**2 + z2**2)) - b * (x1 * x2 + z1 * z2))
    return total


place = [np.zeros_like(rr), rr, ss * np.sqrt(1 - xx**2), rr + ss * xx]
density2 = psi(*place)**2
inner_w = 2 * np.pi * ss**2 * ws[None, :, None] * wx
n_raw = np.sum(density2 * inner_w, axis=(1, 2))
radial_w = 4 * np.pi * r1**2 * w1
norm = np.sum(n_raw * radial_w)
J_quad = np.sum(radial_w * np.sum(density2 * inner_w / ss, axis=(1, 2))) / norm
grad2 = 0.0  # y derivatives vanish because both electrons lie in the xz plane
for axis in range(4):
    up, down = list(place), list(place)
    up[axis] = place[axis] + 1e-3
    down[axis] = place[axis] - 1e-3
    grad2 = grad2 + ((psi(*up) - psi(*down)) / 2e-3)**2
T_quad = 0.5 * np.sum(radial_w * np.sum(grad2 * inner_w, axis=(1, 2))) / norm
charge = 4 * np.pi * r1**2 * n_raw / norm
enclosed = CubicSpline(np.append(0, r1), np.append(0, charge)).antiderivative()
D_quad = 2 * np.sum(w1 * charge * enclosed(r1) / r1)
assert abs(J_quad / J - 1) < 2e-4
assert abs(T_quad / T - 1) < 2e-4
assert abs(D_quad / D - 1) < 1e-3  # spline of the enclosed charge


# ---------- what pays for binding ----------
def density_kinetic(weights, variances):
    """Kinetic energy of two electrons in the orbital sqrt(n)."""
    r = np.linspace(0.005, 25, 4000)[:, None]
    g = weights * (2 * np.pi * variances)**-1.5 * np.exp(-r**2 / 2 / variances)
    n, slope = g.sum(1), (-r / variances * g).sum(1)
    assert np.all(n > 0)
    return np.trapezoid(np.pi * r[:, 0]**2 * slope**2 / n, r[:, 0]) \
        if hasattr(np, 'trapezoid') else \
        np.trapz(np.pi * r[:, 0]**2 * slope**2 / n, r[:, 0])


e_one, _, polaron_radius = mean_field(1, ETA)
e_shared, d_shared, _ = mean_field(2, ETA)
T_density = density_kinetic(weights, variances)
hole = 1 - J / D
saved, static_cost = D - J, ETA * D
kinetic_cost = T - T_density
reshape_cost = T_density - (1 - ETA) * D - 2 * e_one
binding = 2 * e_one - e_pair
assert binding > 0 and hole > ETA
assert kinetic_cost > 0 and reshape_cost > 0

# ---------- largest eta at which this trial state still binds ----------
eta_c, trial = 0.12, params
for _ in range(6):
    trial, e_trial = optimize_pair(trial, eta_c)
    _, J_c, D_c = pair_parts(trial)[:3]
    gap = e_trial + 2 * C * (1 - eta_c)**2
    if abs(gap) < 1e-6:
        break
    eta_c -= gap / (2 * D_c - 4 * C * (1 - eta_c))
assert abs(gap) < 1e-5 and ETA < eta_c < 0.5
hole_c = 1 - J_c / D_c
assert hole_c > eta_c

# ---------- example in device units ----------
eps_inf, eps_static, mass = 5.0, 100.0, 3.0
phonon, cell, temperature, field = 0.060, 0.4, 300.0, 1.0
assert abs(eps_inf / eps_static - ETA) < 1e-12
hartree = const.physical_constants['Hartree energy in eV'][0]
bohr_nm = const.physical_constants['Bohr radius'][0] * 1e9
eV = hartree * mass / eps_inf**2
nm = bohr_nm * eps_inf / mass
inv_kappa = 1 / eps_inf - 1 / eps_static
w_au = phonon / hartree
alpha = inv_kappa * np.sqrt(mass / (2 * w_au))
k_scale = np.sqrt(2 * mass * w_au)
weak = hartree * w_au * inv_kappa / np.pi * k_scale * quad(
    lambda y: 1 / (w_au + (k_scale * y)**2 / (2 * mass)), 0, np.inf)[0]
assert abs(weak / (alpha * phonon) - 1) < 1e-8
phonon_limit = phonon * (-e_pair * eV / (2 * weak))**2
thermal = const.k * temperature / const.e
field_drop = field * 0.1 * pair_distance * nm

print("Model energies, unit m e^4/(hbar^2 eps_inf^2) (Gaussian e)")
print(f"Pekar constant C = {C:.5f}")
print("eta | two separate | shared orbital | ratio")
for row in table:
    print(f"{row[0]:.2f} | {row[1]:.5f} | {row[2]:.5f} | {row[3]:.4f}")
print(f"One correlated Gaussian, eta=0: best t = {t_best:.3f}")
print(f"  its energy = {e_simple:.5f}")
print(f"Three correlated Gaussians, eta=0: energy = {e_pair0:.5f}")
print(f"Trial state binds up to eta = {eta_c:.3f}")
print(f"  repulsion reduction h there = {hole_c:.3f}")
print("Example: rough high-permittivity oxide parameters")
print(f"eps_inf = {eps_inf:.0f}, eps_static = {eps_static:.0f}, eta = {ETA:.2f}")
print(f"Band mass = {mass:.0f} electron masses")
print(f"LO phonon energy = {1000*phonon:.0f} meV")
print(f"Energy unit = {eV:.4f} eV")
print(f"Length unit = {nm:.5f} nm")
print(f"Two separate polarons = {2*e_one*eV:.4f} eV")
print(f"Shared orbital = {e_shared*eV:.4f} eV")
print(f"Shared minus separate = {1000*(e_shared-2*e_one)*eV:.1f} meV")
print(f"  static repulsion in shared orbital = {1000*ETA*d_shared*eV:.1f} meV")
print(f"Correlated pair = {e_pair*eV:.4f} eV")
print(f"Binding energy = {1000*binding*eV:.1f} meV")
print(f"Repulsion reduction h = {hole:.4f}")
print(f"Ledger: repulsion saved = {1000*saved*eV:.1f} meV")
print(f"Ledger: static repulsion = {1000*static_cost*eV:.1f} meV")
print(f"Ledger: kinetic cost = {1000*kinetic_cost*eV:.1f} meV")
print(f"Ledger: density reshaping = {1000*reshape_cost*eV:.1f} meV")
print(f"Polaron rms radius = {polaron_radius*nm:.3f} nm")
print(f"Pair rms distance = {pair_distance*nm:.3f} nm")
print("Neglected effects")
print(f"Cell spacing = {cell:.1f} nm")
print(f"Frohlich coupling alpha = {alpha:.2f}")
print(f"Two weak-coupling polarons = {-2*weak:.4f} eV")
print(f"Phonon energy where pair equals these = {1000*phonon_limit:.1f} meV")
print(f"Alpha where one-polaron estimates cross = {1/(2*C):.2f}")
print(f"Thermal energy at {temperature:.0f} K = {1000*thermal:.1f} meV")
print(f"Field = {field:.0f} MV/cm")
print(f"Field energy over pair distance = {1000*field_drop:.1f} meV")
print("OK")
```

Printed output:

```
Model energies, unit m e^4/(hbar^2 eps_inf^2) (Gaussian e)
Pekar constant C = 0.05426
eta | two separate | shared orbital | ratio
0.00 | -0.10852 | -0.10852 | 1.0000
0.05 | -0.09794 | -0.08790 | 0.8975
0.10 | -0.08790 | -0.06945 | 0.7901
0.20 | -0.06945 | -0.03907 | 0.5625
0.30 | -0.05317 | -0.01736 | 0.3265
One correlated Gaussian, eta=0: best t = 1.790
  its energy = -0.12181
Three correlated Gaussians, eta=0: energy = -0.13602
Trial state binds up to eta = 0.141
  repulsion reduction h there = 0.227
Example: rough high-permittivity oxide parameters
eps_inf = 5, eps_static = 100, eta = 0.05
Band mass = 3 electron masses
LO phonon energy = 60 meV
Energy unit = 3.2654 eV
Length unit = 0.08820 nm
Two separate polarons = -0.3198 eV
Shared orbital = -0.2870 eV
Shared minus separate = 32.8 meV
  static repulsion in shared orbital = 31.9 meV
Correlated pair = -0.3734 eV
Binding energy = 53.6 meV
Repulsion reduction h = 0.2077
Ledger: repulsion saved = 140.0 meV
Ledger: static repulsion = 33.7 meV
Ledger: kinetic cost = 52.0 meV
Ledger: density reshaping = 0.7 meV
Polaron rms radius = 0.430 nm
Pair rms distance = 0.672 nm
Neglected effects
Cell spacing = 0.4 nm
Frohlich coupling alpha = 4.96
Two weak-coupling polarons = -0.5947 eV
Phonon energy where pair equals these = 23.7 meV
Alpha where one-polaron estimates cross = 9.22
Thermal energy at 300 K = 25.9 meV
Field = 1 MV/cm
Field energy over pair distance = 67.2 meV
OK
```
